# Transport and quantum lifetimes for strongly screened remote dopants: verification in Python

```python
"""
Result under test: electrons in a plane, scattered by a sheet of random
charged dopants at distance d, have for k_F d >> 1 and q_s d >> 1
    tau_t / tau_q = (2 k_F d)^2 .
tau_t: transport lifetime (weight 1 - cos theta); tau_q: quantum lifetime.
k_F: Fermi wave vector; q_s: screening wave vector; a = 2 k_F d.
N: dopants per area; theta: scattering angle; q = 2 k_F sin(theta/2).
Rates are (pi hbar N / m) times an angular integral of v(q)^2, where
v(q) is the screened potential in units of pi hbar^2 / m.
In the example, lengths are in nm and times in ps unless a name gives
another unit; m, eps, rho, sound and piezo are in SI units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import j1, j0

pi = np.pi


def angular(v_squared, k_f, transport):
    """Integral over theta from 0 to pi of v(q)^2 times the weight."""
    def integrand(theta):
        s = np.sin(theta / 2)
        weight = 2 * s * s if transport else 1.0
        return v_squared(2 * k_f * s) * weight
    return quad(integrand, 0, pi, points=(0.02, 0.2, 1.0),
                epsabs=0, epsrel=1e-9, limit=400)[0]


def lifetime_ratio(v_squared, k_f):
    return angular(v_squared, k_f, False) / angular(v_squared, k_f, True)


def strong(d):
    return lambda q: np.exp(-2 * q * d)


def screened(d, q_s):
    return lambda q: np.exp(-2 * q * d) * (q_s / (q + q_s))**2


# ---- Screened potential: finite-difference Poisson equation at fixed q ----
q0, qs0, d0, h = 1.0, 3.0, 1.2, 0.005
half = 3000
size = 2 * half + 1
bands = np.zeros((3, size))
bands[0, 1:] = 1 / h**2
bands[2, :-1] = 1 / h**2
bands[1] = -2 / h**2 - q0**2
bands[1, half] -= 2 * qs0 / h
source = np.zeros(size)
source[half + round(d0 / h)] = -1 / h
phi_plane = solve_banded((1, 1), bands, source)[half]
phi_formula = np.exp(-q0 * d0) / (2 * (q0 + qs0))
assert abs(phi_plane / phi_formula - 1) < 1e-3


# ---- Static response of the plane, by a sum over k (k_F = 1) ----
def response(q, step=0.002):
    n_x = int((1 + q / 2) / step) + 2
    kx = -q / 2 + (np.arange(-n_x, n_x) + 0.5) * step
    ky = (np.arange(-502, 502) + 0.5) * step
    x, y = np.meshgrid(kx, ky, indexing="ij")
    f_first = (x**2 + y**2 < 1).astype(float)
    f_second = ((x + q)**2 + y**2 < 1).astype(float)
    return np.sum((f_first - f_second) / (q * (q + 2 * x))) * step**2 / pi


response_values = {q: response(q) for q in (0.5, 1.0, 1.5, 3.0)}
for q in (0.5, 1.0, 1.5):
    assert abs(response_values[q] - 1) < 0.01
assert abs(response_values[3.0] - (1 - np.sqrt(1 - 4 / 9))) < 0.01

# ---- Golden rule: sum over final states, hbar = m = k_F = N = 1 ----
d_sum, step, width = 6.0, 0.00125, 0.005
axis = (np.arange(-880, 880) + 0.5) * step
x, y = np.meshgrid(axis, axis, indexing="ij")
k_abs = np.hypot(x, y)
delta = np.exp(-((k_abs**2 - 1) / 2 / width)**2 / 2)
delta /= width * np.sqrt(2 * pi)
potential = pi * np.exp(-np.hypot(x - 1, y) * d_sum)
terms = 2 * pi * potential**2 * delta * step**2 / (2 * pi)**2
sum_quantum = terms.sum()
sum_transport = (terms * (1 - x / k_abs)).sum()
assert abs(sum_quantum / (pi / (2 * d_sum)) - 1) < 0.02
assert abs(sum_transport / (pi / (8 * d_sum**3)) - 1) < 0.02
del x, y, k_abs, delta, potential, terms

# ---- Boltzmann equation on the Fermi circle, driven by a field ----
a_boltz, points = 30.0, 1200
angle = 2 * pi * np.arange(points) / points
difference = angle[:, None] - angle[None, :]
gain = np.exp(-2 * a_boltz * np.abs(np.sin(difference / 2)))
gain *= (2 * pi / points) / 2
out_rate = gain.sum(axis=1)
collision = np.diag(out_rate) - gain
shape = np.linalg.solve(collision + 1 / points, np.cos(angle))
tau_current = 2 * np.mean(shape * np.cos(angle))
boltzmann_ratio = tau_current * out_rate[0]
assert abs(tau_current / a_boltz**3 - 1) < 0.005
assert abs(boltzmann_ratio / a_boltz**2 - 1) < 0.005

# ---- Limit and its corrections, against quadrature ----
shift_angle = lifetime_ratio(strong(20.0), 1.0) - 40.0**2
assert abs(shift_angle + 1.25) < 0.01
for qsd in (50.0, 200.0):
    factor = lifetime_ratio(screened(qsd, 1.0), 5.0) / (10 * qsd)**2
    assert abs(factor - (1 + 2 / qsd - 1.5 / qsd**2)) < 3e-5

# ---- Example: GaAs/AlGaAs heterostructure, rough typical values ----
density_cm2, dopants_cm2 = 3e11, 3e11
d, mass_ratio, eps_r, temperature = 40.0, 0.067, 12.9, 1.0
n, N = density_cm2 * 1e-14, dopants_cm2 * 1e-14
m = mass_ratio * sc.m_e
eps = eps_r * sc.epsilon_0
k_f = np.sqrt(2 * pi * n)
q_s = m * sc.e**2 / (2 * pi * eps * sc.hbar**2) * 1e-9
fermi_mev = (sc.hbar * k_f * 1e9)**2 / (2 * m) / sc.e * 1e3
a = 2 * k_f * d
prefactor = pi * sc.hbar / m * 1e6      # nm^2 per ps


def mobility(tau_ps):
    return sc.e * tau_ps * 1e-12 / m * 1e4


tau_q_law = a / (prefactor * N)
tau_t_law = a**3 / (prefactor * N)
v2 = screened(d, q_s)
rate_q = prefactor * N * angular(v2, k_f, False)
rate_t = prefactor * N * angular(v2, k_f, True)
ratio_screened = rate_q / rate_t
ratio_angle_only = lifetime_ratio(strong(d), k_f)
series_factor = 1 + 2 / (q_s * d) - 1.5 / (q_s * d)**2
weak_factor = lifetime_ratio(screened(d, 0.1 / d), k_f) / a**2
assert weak_factor > 2


def ratio_gauss(order):
    node, weight = np.polynomial.legendre.leggauss(order)
    s = np.sin((node + 1) * pi / 4)
    value = weight * v2(2 * k_f * s)
    return value.sum() / (value * 2 * s * s).sum()


mesh_shift = ratio_gauss(40) - ratio_gauss(20)
assert abs(ratio_gauss(40) / ratio_screened - 1) < 1e-6

# Mean square angle per collision for strong screening, from all angles
mean_square = quad(lambda t: t * t * strong(d)(2 * k_f * np.sin(t / 2)),
                   0, pi)[0] / angular(strong(d), k_f, False)
assert abs(mean_square * a**2 / 2 - 1) < 0.05

# ---- Layer thickness: density b^3 z^2 exp(-b z) / 2 ----
def profile(t):
    return t * t * np.exp(-t) / 2


def beyond(t):
    return quad(profile, t, np.inf)[0]


hartree = quad(lambda t: beyond(t)**2, 0, 40)[0]
kinetic = quad(lambda t: ((1 - t / 2) * np.exp(-t / 2))**2 / 2,
               0, np.inf)[0]


def energy_mev(b):
    b_si = b * 1e9
    kin = sc.hbar**2 * b_si**2 / (2 * m) * kinetic
    pot = sc.e**2 * n * 1e18 / eps * hartree / (2 * b_si)
    return (kin + pot) / sc.e * 1e3


b = minimize_scalar(energy_mev, bounds=(0.02, 2), method="bounded",
                    options={"xatol": 1e-8}).x
b_closed = (33 * m * sc.e**2 * n * 1e18
            / (8 * sc.hbar**2 * eps))**(1 / 3) * 1e-9
assert abs(b / b_closed - 1) < 1e-4


def form_remote(x):
    return (1 + x)**-3


def form_screen(x):
    return (8 + 9 * x + 3 * x * x) / (8 * (1 + x)**3)


x_test = 0.6
remote_num = quad(lambda t: profile(t) * np.exp(-x_test * t), 0, np.inf)[0]
screen_num = 2 * dblquad(
    lambda s, t: profile(s) * profile(t) * np.exp(-x_test * (t - s)),
    0, 40, 0, lambda t: t)[0]
assert abs(remote_num - form_remote(x_test)) < 1e-7
assert abs(screen_num - form_screen(x_test)) < 1e-6


def v2_thick(q):
    x = q / b
    return np.exp(-2 * q * d) * (
        q_s * form_remote(x) / (q + q_s * form_screen(x)))**2


ratio_thick = lifetime_ratio(v2_thick, k_f)
mean_depth = quad(lambda t: t * profile(t), 0, np.inf)[0] / b

# ---- Charged background: sheets at all distances up to a cutoff ----
background_cm3, reach = 1e14, 500.0
background = background_cm3 * 1e-21


def background_rate(transport):
    total = quad(lambda z: angular(screened(z, q_s), k_f, transport),
                 0, reach, points=(5, 30, 100), epsrel=1e-6, limit=200)[0]
    return prefactor * background * 2 * total


back_q, back_t = background_rate(False), background_rate(True)
ratio_background = (rate_q + back_q) / (rate_t + back_t)

# ---- Dopants that keep a minimum distance from each other ----
excluded = 0.3
radius = np.sqrt(excluded / (pi * N))


def structure(q):
    return 1 - excluded * 2 * j1(q * radius) / (q * radius)


hole = quad(lambda r: 2 * pi * r * j0(0.2 * r), 0, radius)[0]
assert abs(structure(0.2) - (1 - N * hole)) < 1e-8


def v2_correlated(q):
    return v2(q) * structure(q)


ratio_correlated = lifetime_ratio(v2_correlated, k_f)
gain_correlated = rate_t / (prefactor * N
                            * angular(v2_correlated, k_f, True))

# ---- Strength of the disorder (strong-screening potential) ----
unit_mev = pi * sc.hbar**2 / m * 1e18 / sc.e * 1e3      # meV nm^2
peak = unit_mev * quad(lambda q: q * np.exp(-q * d), 0, np.inf)[0] / (2 * pi)
rms = unit_mev * np.sqrt(
    N * quad(lambda q: q * np.exp(-2 * q * d), 0, np.inf)[0] / (2 * pi))
hbar_v = 2 * fermi_mev / k_f
born_phase = peak * d / hbar_v
sheet_phase = rms * d / hbar_v
assert abs(born_phase * 2 * k_f * d - 1) < 1e-6
assert abs(rms / fermi_mev / (np.sqrt(N / (8 * pi)) / (n * d)) - 1) < 1e-6

# ---- Temperature and acoustic phonons (rough GaAs constants) ----
# The phonon rate uses classical phonon numbers, which overestimate it
# well below the Bloch-Grueneisen temperature.
deform_ev, rho, sound, piezo = 8.0, 5300.0, 5200.0, 0.16
thermal = sc.k * temperature / sc.e * 1e3 / fermi_mev
overlap = b * quad(lambda t: profile(t)**2, 0, np.inf)[0]
overlap_modes = b * quad(lambda s: (1 + s * s)**-3, -np.inf, np.inf)[0]
assert abs(overlap_modes / (2 * pi) / overlap - 1) < 1e-6
phonon_rate = ((deform_ev * sc.e)**2 * sc.k * temperature * m
               / (rho * sound**2 * sc.hbar**3) * overlap * 1e9 * 1e-12)
t_bloch = 2 * sc.hbar * sound * k_f * 1e9 / sc.k
piezo_ev = piezo / eps / (k_f * 1e9)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("TESTS")
show("Poisson, numerical / formula", phi_plane / phi_formula, "", ".5f")
show("response at q = k_F, relative", response_values[1.0], "", ".4f")
show("response at q = 3 k_F, relative", response_values[3.0], "", ".4f")
show("state sum / law, quantum rate", sum_quantum * 2 * d_sum / pi, "", ".4f")
show("state sum / law, transport rate",
     sum_transport * 8 * d_sum**3 / pi, "", ".4f")
show("Boltzmann ratio at a = 30", boltzmann_ratio, "", ".1f")
show("ratio minus a^2 at a = 40", shift_angle, "", ".4f")
for kd in (1.0, 2.0, 5.0, 10.0):
    show(f"ratio / a^2, strong screening, k_F d = {kd:g}",
         lifetime_ratio(strong(kd), 1.0) / (2 * kd)**2, "", ".4f")
print("EXAMPLE")
show("electron density", density_cm2, "cm^-2")
show("dopant density", dopants_cm2, "cm^-2")
show("spacer d", d, "nm")
show("mass / electron mass", mass_ratio)
show("relative permittivity", eps_r)
show("temperature", temperature, "K")
show("k_F", k_f, "nm^-1")
show("E_F", fermi_mev, "meV")
show("q_s", q_s, "nm^-1")
show("k_F d", k_f * d)
show("q_s d", q_s * d)
show("law: quantum lifetime", tau_q_law, "ps")
show("law: transport lifetime", tau_t_law, "ps")
show("law: mobility", mobility(tau_t_law), "cm2/Vs", ".3e")
show("law: ratio a^2", a**2, "", ".1f")
show("ratio, all angles, strong screening", ratio_angle_only, "", ".1f")
show("rms angle, strong screening", np.degrees(np.sqrt(mean_square)), "degrees")
show("finite q_s: quantum lifetime", 1 / rate_q, "ps")
show("finite q_s: transport lifetime", 1 / rate_t, "ps")
show("finite q_s: mobility", mobility(1 / rate_t), "cm2/Vs", ".3e")
show("finite q_s: ratio", ratio_screened, "", ".1f")
show("screening factor from series", series_factor)
show("ratio shift, 20 to 40 mesh points", mesh_shift, "", ".1e")
show("ratio / a^2 if q_s d were 0.1", weak_factor)
print("NEGLECTED EFFECTS")
show("mean depth of electrons", mean_depth, "nm")
show("ratio with layer thickness", ratio_thick, "", ".1f")
show("assumed background charges", background_cm3, "cm^-3")
show("background reach, each side", reach, "nm")
show("background / dopant transport rate", back_t / rate_t)
show("background / dopant quantum rate", back_q / rate_q)
show("ratio with background", ratio_background, "", ".1f")
show("dopant exclusion radius", radius, "nm")
show("correlated dopants: tau_t gain", gain_correlated)
show("correlated dopants: ratio", ratio_correlated, "", ".1f")
show("Born phase of one dopant", born_phase, "rad")
show("rms potential / E_F", rms / fermi_mev)
show("phase of rms potential over d", sheet_phase, "rad")
show("kT / E_F", thermal)
show("Bloch-Grueneisen temperature", t_bloch, "K")
show("deformation phonon / dopant rate, classical", phonon_rate / rate_t)
show("assumed deformation potential", deform_ev, "eV")
show("piezoelectric equivalent at k_F", piezo_ev, "eV")
print("no test failed")
```

It prints:

```
TESTS
Poisson, numerical / formula: 1.00000
response at q = k_F, relative: 0.9984
response at q = 3 k_F, relative: 0.2547
state sum / law, quantum rate: 0.9963
state sum / law, transport rate: 1.0100
Boltzmann ratio at a = 30: 900.6
ratio minus a^2 at a = 40: -1.2538
ratio / a^2, strong screening, k_F d = 1: 0.9157
ratio / a^2, strong screening, k_F d = 2: 0.8968
ratio / a^2, strong screening, k_F d = 5: 0.9868
ratio / a^2, strong screening, k_F d = 10: 0.9968
EXAMPLE
electron density: 3e+11 cm^-2
dopant density: 3e+11 cm^-2
spacer d: 40 nm
mass / electron mass: 0.067
relative permittivity: 12.9
temperature: 1 K
k_F: 0.1373 nm^-1
E_F: 10.72 meV
q_s: 0.1963 nm^-1
k_F d: 5.492
q_s d: 7.852
law: quantum lifetime: 0.6745 ps
law: transport lifetime: 81.37 ps
law: mobility: 2.136e+06 cm2/Vs
law: ratio a^2: 120.6
ratio, all angles, strong screening: 119.3
rms angle, strong screening: 7.45 degrees
finite q_s: quantum lifetime: 0.7547 ps
finite q_s: transport lifetime: 111.6 ps
finite q_s: mobility: 2.929e+06 cm2/Vs
finite q_s: ratio: 147.9
screening factor from series: 1.23
ratio shift, 20 to 40 mesh points: -6.8e-10
ratio / a^2 if q_s d were 0.1: 12.88
NEGLECTED EFFECTS
mean depth of electrons: 12.09 nm
ratio with layer thickness: 190.3
assumed background charges: 1e+14 cm^-3
background reach, each side: 500 nm
background / dopant transport rate: 0.2197
background / dopant quantum rate: 0.01464
ratio with background: 123.0
dopant exclusion radius: 5.642 nm
correlated dopants: tau_t gain: 1.425
correlated dopants: ratio: 147.5
Born phase of one dopant: 0.09105 rad
rms potential / E_F: 0.09105
phase of rms potential over d: 0.25 rad
kT / E_F: 0.008039
Bloch-Grueneisen temperature: 10.91 K
deformation phonon / dopant rate, classical: 0.04275
assumed deformation potential: 8 eV
piezoelectric equivalent at k_F: 10.2 eV
no test failed
```
